# Why exchange stiffens doped graphene but softens a dilute electron gas: verification in Python

```python
# RESULT UNDER TEST: Hartree-Fock inverse compressibility dmu/dn (Hartree removed).
# Parabolic 2D gas: dmu/dn = 2 pi hbar^2/(g m) - 4 e^2/(kappa g kF).
# Graphene: dmu/dn = 2 pi/(g kF) * [hbar v + (e^2/kappa) beta],
#   beta = [ln(4 Lambda/kF) - 3/2 - 2(2G+1)/pi]/4, for kF << Lambda.
# n: sheet density; kF: Fermi wavevector; g: degeneracy; m: mass; v: bare velocity;
# kappa: dielectric constant; Lambda: momentum cutoff; G: Catalan's constant.
# Self-energies below are in units of e^2/kappa times a wavevector.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1, ellipe
from pyscf.dft import libxc

pi = np.pi
catalan = quad(lambda x: np.arctan(x) / x, 0, 1)[0]


def angular_averages(k, p):
    """Angle averages of 1/|k-p| and cos(theta)/|k-p|."""
    total = k + p
    complement = max(((k - p) / total) ** 2, 1e-300)
    a0 = 2 / pi * ellipkm1(complement) / total
    distance = 2 / pi * total * ellipe(1 - complement)
    return a0, ((k * k + p * p) * a0 - distance) / (2 * k * p)


def radial_integral(integrand, upper, k):
    inner = [s * k for s in (1, 2, 8, 64, 512) if s * k < upper]
    edges = [0.0] + inner + [upper]
    return sum(quad(integrand, a, b, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


def plain_exchange(k, kf):
    return -radial_integral(lambda p: p * angular_averages(k, p)[0], kf, k)


def dirac_exchange(k, upper, same_band, gap=0.0):
    """Exchange of a conduction state with a filled disk of one band."""
    sign = 1 if same_band else -1
    ek = np.hypot(k, gap)

    def integrand(p):
        a0, a1 = angular_averages(k, p)
        ep = np.hypot(p, gap)
        return p * (a0 * (1 + sign * gap * gap / (ek * ep))
                    + sign * a1 * k * p / (ek * ep)) / 2
    return -radial_integral(integrand, upper, k)


def dirac_mu(kf, cutoff, gap=0.0):
    return (dirac_exchange(kf, cutoff, False, gap)
            + dirac_exchange(kf, kf, True, gap))


def slope(function, x, h=0.01):
    return (function(x * (1 + h)) - function(x * (1 - h))) / (2 * h * x)


def beta_formula(ratio):
    return (np.log(4 * ratio) - 1.5 - 2 * (2 * catalan + 1) / pi) / 4


# Angular averages against direct angular quadrature
direct0 = quad(lambda t: 1 / np.sqrt(1 + 0.49 - 1.4 * np.cos(t)), 0, pi)[0] / pi
direct1 = quad(lambda t: np.cos(t) / np.sqrt(1 + 0.49 - 1.4 * np.cos(t)),
               0, pi)[0] / pi
assert np.allclose(angular_averages(1.0, 0.7), (direct0, direct1), atol=1e-9)

# Parabolic gas: self-energy, mean energy, thresholds
assert abs(plain_exchange(1.0, 1.0) + 2 / pi) < 1e-7
nodes, weights = np.polynomial.legendre.leggauss(20)
x20, w20 = (nodes + 1) / 2, weights / 2
mean_x = sum(w * x * plain_exchange(x, 1.0) for x, w in zip(x20, w20))
assert abs(mean_x + 4 / (3 * pi)) < 1e-4


def parabolic_inverse(rs, g):
    def mu(n):
        kf = np.sqrt(4 * pi * n / g)
        return kf * kf / 2 + plain_exchange(kf, kf)
    return slope(mu, 1 / (pi * rs * rs), 0.002)


rs_para = brentq(lambda r: parabolic_inverse(r, 2), 1, 6, xtol=1e-6)
rs_pol = brentq(lambda r: parabolic_inverse(r, 1), 1, 6, xtol=1e-6)
assert abs(rs_para - pi / np.sqrt(2)) < 1e-3 and abs(rs_pol - pi) < 1e-3


def mean_energy(rs, g):
    kf = 2 / (np.sqrt(g) * rs)
    return kf * kf / 4 + mean_x * kf


rs_cross = brentq(lambda r: mean_energy(r, 2) - mean_energy(r, 1), 1, 4)
assert abs(rs_cross - 3 * pi / (2 * (8 - 4 * np.sqrt(2)))) < 2e-3

# Graphene: separate parts, sum, and derivative of the doped energy
sea_test = dirac_exchange(1.0, 1000.0, False) + 500
assert abs(sea_test - (np.log(4000) - 0.5) / 4) < 5e-4
added_part = dirac_exchange(1.0, 1.0, True)
assert abs(added_part + (2 * catalan + 1) / (2 * pi)) < 1e-7
beta_quad = slope(lambda k: dirac_mu(k, 1000.0), 1.0)
assert abs(beta_quad - beta_formula(1000.0)) < 5e-4
ratio_formula = np.exp(-4 * beta_formula(1.0))
ratio_sharp = brentq(lambda r: slope(lambda k: dirac_mu(k, r), 1.0), 3, 15)
assert abs(ratio_sharp / ratio_formula - 1) < 0.25  # finite kF/Lambda


def doped_energy(kf, cutoff=50.0):
    return 4 / (2 * pi) * kf * sum(
        w * x * kf * (dirac_exchange(x * kf, cutoff, False)
                     + dirac_exchange(x * kf, kf, True) / 2)
        for x, w in zip(x20, w20))


step = 0.02
mu_energy = ((doped_energy(1 + step) - doped_energy(1 - step))
             / (((1 + step) ** 2 - (1 - step) ** 2) / pi))
assert abs(mu_energy - dirac_mu(1.0, 50.0)) < 2e-3


# Honeycomb lattice: exchange of the filled valence band, no momentum cutoff
def lattice_weights(mesh, soft=0.0):
    phase = 2 * pi * np.arange(mesh) / mesh
    f = 1 + np.exp(-1j * phase[:, None]) + np.exp(-1j * phase[None, :])
    size = np.abs(f)
    unit = np.where(size > 1e-9, f / np.maximum(size, 1e-9), 0)
    coherence = np.fft.fft2(unit) / mesh ** 2
    index = np.fft.fftfreq(mesh, 1 / mesh)
    x = index[:, None] + index[None, :] / 2
    y = np.sqrt(3) / 2 * index[None, :] + 0 * x
    r = np.hypot(x + 0.5, y + np.sqrt(3) / 6)
    keep = r < 0.43 * mesh
    window = np.exp(-(r / (0.25 * mesh)) ** 4)
    w = coherence * window / np.sqrt(r * r + soft * soft)
    return x[keep], y[keep], w[keep]


def structure_factor(kx, ky):
    return (1 + np.exp(-1j * kx)
            + np.exp(-1j * (kx / 2 + np.sqrt(3) / 2 * ky)))


def lattice_velocity(data, q):
    """Conduction shift, less its constant on-site part, over q; mean of +q and -q."""
    x, y, w = data
    shifts = []
    for s in (1, -1):
        kx, ky = 2 * pi / 3 + s * q, 2 * pi / np.sqrt(3)
        f = structure_factor(kx, ky)
        sigma = np.sum(w * np.exp(1j * (kx * x + ky * y))) / 2
        shifts.append(np.real(np.conj(f / abs(f)) * sigma))
    return np.mean(shifts) / q


def matched_cutoff(data, q=0.05):
    return q / 4 * np.exp(4 * lattice_velocity(data, q) + 0.5)


fine = lattice_weights(1200)
log_coefficient = ((lattice_velocity(fine, 0.05) - lattice_velocity(fine, 0.10))
                   / np.log(2))
assert abs(log_coefficient - 0.25) < 0.01  # lattice terms of order (qa)^2
cut_fine = matched_cutoff(fine)
cut_coarse = matched_cutoff(lattice_weights(600))
assert abs(np.log(cut_fine / cut_coarse)) < 0.05

# Worked graphene example; energies in eV, lengths in nm
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9
a_lat = 0.246
cut_soft = matched_cutoff(lattice_weights(1200, 0.1 / a_lat))
eps_oxide = 3.9
kappa_g = (1 + eps_oxide) / 2
v_si = 0.85e6
hv = const.hbar * v_si / const.e * 1e9
alpha = coulomb / (kappa_g * hv)
cutoff = cut_fine / a_lat


def graphene(n_cm2, lam=cutoff):
    kf = np.sqrt(pi * n_cm2 * 1e-14)
    bare = pi * hv / (2 * kf)
    b = beta_formula(lam / kf)
    return kf, b, bare, bare * (1 + alpha * b)


n_g = 1e12
kf_g, beta_g, bare_g, hf_g = graphene(n_g)
assert hf_g > bare_g > 0
mesh_shift = graphene(n_g, cut_coarse / a_lat)[3] - hf_g
soft_shift = graphene(n_g, cut_soft / a_lat)[3] - hf_g
n_turn = (cutoff / ratio_formula) ** 2 / pi * 1e14

# Counterfactual gap, first order in exchange with bare orbitals (not
# self-consistent Hartree-Fock): units v = gap = 1, cutoff 200
gap_dilute = (0.05 / np.hypot(0.05, 1)
              + alpha * slope(lambda k: dirac_mu(k, 200.0, 1.0), 0.05))
gap_dense = (5 / np.hypot(5, 1)
             + alpha * slope(lambda k: dirac_mu(k, 200.0, 1.0), 5.0))
massless_dilute = 1 + alpha * slope(lambda k: dirac_mu(k, 200.0), 0.05)
assert gap_dilute < 0 < gap_dense and massless_dilute > 1

# Static polarizability of the neutral sea: Pi = g q/(16 hbar v)
gn, gw = np.polynomial.legendre.leggauss(300)
t, wt = (gn + 1) / 2, gw / 2
r = (t / (1 - t))[:, None]
ang = (pi * t)[None, :]
other = np.sqrt(r * r + 1 + 2 * r * np.cos(ang))
cosine = (r + np.cos(ang)) / other
polar = 4 / (4 * pi ** 2) * 2 * pi * np.sum(
    (wt / (1 - t) ** 2)[:, None] * wt[None, :] * r * (1 - cosine) / (r + other))
assert abs(polar / 0.25 - 1) < 2e-3
eps_sea = 1 + 2 * pi * alpha * polar
screened_g = bare_g * (1 + alpha * beta_g / eps_sea)
valley_k = 4 * pi / (3 * a_lat)
intervalley = -3 * pi * coulomb / (4 * kappa_g * valley_k)
ky0 = 2 * pi / np.sqrt(3)
e_plus = abs(structure_factor(2 * pi / 3 + kf_g * a_lat, ky0))
e_minus = abs(structure_factor(2 * pi / 3 - kf_g * a_lat, ky0))
warping = abs(e_plus - e_minus) / (e_plus + e_minus)
kb = const.k / const.e
oxide_field = const.e * n_g * 1e4 / (const.epsilon_0 * eps_oxide) / 1e8

# Worked parabolic example
mass, kappa_p, n_p, width, gate = 0.067, 12.9, 2e10, 10.0, 100.0
hbar2_m = const.hbar ** 2 / (mass * const.m_e) / const.e * 1e18
e2p = coulomb / kappa_p
bohr = hbar2_m / e2p
n_nm = n_p * 1e-14
rs_p = 1 / np.sqrt(pi * n_nm) / bohr


def parabolic(g):
    kf = np.sqrt(4 * pi * n_nm / g)
    return kf, 2 * pi * hbar2_m / g, -4 * e2p / (g * kf)


kf_p, kin_p, ex_p = parabolic(2)
kf_1, kin_1, ex_1 = parabolic(1)
hf_p, hf_1 = kin_p + ex_p, kin_1 + ex_1
assert abs(parabolic_inverse(rs_p, 2) * e2p * bohr - hf_p) < 2e-3
assert hf_p < 0 and hf_1 < 0


def functional(name, density):
    out = libxc.eval_xc(name, np.array([density]), spin=0, deriv=1)
    return float(np.ravel(out[0])[0]), float(np.ravel(out[1][0])[0])


n_eff = n_nm * bohr ** 2
assert abs(functional('LDA_X_2D,', n_eff)[0] - mean_x * kf_p * bohr) < 1e-4
corr = slope(lambda n: functional(',LDA_C_2D_AMGB', n)[1], n_eff) * e2p * bohr
profile = 2 * np.sin(pi * t) ** 2 * wt
mean_dz = width * np.sum(profile[:, None] * profile[None, :]
                         * np.abs(t[:, None] - t[None, :]))
thick_p = 2 * pi * e2p * mean_dz / 2
image = quad(lambda u: np.cos(u) * np.exp(-4 * kf_p * gate * np.cos(u)),
             -pi / 2, pi / 2)[0] / pi
image_p = 2 * pi / (2 * kf_p) * e2p * image
geometry = 4 * pi * e2p * gate
assert geometry + hf_p > 0


def capacitance(inverse):
    return const.e * 1e20 / inverse  # uF/cm2 from eV nm2


print(f"Parabolic sign change, g=2: rs = {rs_para:.4f}")
print(f"Parabolic sign change, polarized: rs = {rs_pol:.4f}")
print(f"HF polarization crossing: rs = {rs_cross:.3f}")
print(f"Catalan constant G = {catalan:.6f}")
print(f"Added-electron part of Sigma/(e2 kF/kappa) = {added_part:.5f}")
print(f"beta at Lambda/kF=1000: quadrature {beta_quad:.5f}, "
      f"formula {beta_formula(1000.0):.5f}")
print(f"beta=0 at Lambda/kF: formula {ratio_formula:.3f}, "
      f"sharp cutoff {ratio_sharp:.3f}")
print(f"Lattice coefficient of logarithm = {log_coefficient:.4f}")
print(f"Lambda*a: mesh 1200 {cut_fine:.4f}, mesh 600 {cut_coarse:.4f}")
print(f"Lambda*a with 0.1 nm Coulomb softening = {cut_soft:.4f}")
print(f"Gapped slope/(hbar v), first order, not self-consistent: kF=0.05 {gap_dilute:.3f}, kF=5 {gap_dense:.3f}")
print(f"Massless slope/(hbar v), kF=0.05: {massless_dilute:.3f}")
print("(last two lines: kF in gap/(hbar v), cutoff 200)")
print(f"GRAPHENE: a = {a_lat} nm, v = {v_si:.2e} m/s, kappa = {kappa_g:.2f}")
print(f"e2 = {coulomb:.5f} eV nm, hbar v = {hv:.4f} eV nm, alpha = {alpha:.4f}")
print(f"Lambda = {cutoff:.3f} 1/nm; beta=0 density ~ {n_turn:.2e} cm^-2")
for density in (1e11, 1e12, 1e13):
    k, b, bare, hf = graphene(density)
    print(f"n={density:.0e} cm^-2: kF={k:.4f} 1/nm, beta={b:.4f}, "
          f"bare={bare:.3f}, HF={hf:.3f} eV nm2")
print(f"At 1e12 cm^-2: HF/bare = {hf_g / bare_g:.4f}")
print(f"Cq: bare {capacitance(bare_g):.3f}, HF {capacitance(hf_g):.3f} uF/cm2")
print(f"Without sea: dmu/dn = {bare_g * (1 + alpha * added_part):.3f} eV nm2")
print(f"Without sea, negative only for alpha > {-1 / added_part:.3f}")
print(f"Mesh shift in HF dmu/dn = {mesh_shift:.5f} eV nm2")
print(f"Softening shift in HF dmu/dn = {soft_shift:.4f} eV nm2")
print(f"Static sea screening factor = {eps_sea:.3f}")
print(f"Crude screened dmu/dn = {screened_g:.3f} eV nm2")
print(f"Rough intervalley exchange = {intervalley:.4f} eV nm2")
print(f"Warping of band energy = +/-{100 * warping:.2f} %")
print(f"Bare EF = {hv * kf_g:.4f} eV; kT/EF at 300 K = {kb * 300 / (hv * kf_g):.3f}")
print(f"Oxide field for this charge = {oxide_field:.3f} MV/cm")
print(f"WELL: m = {mass} me, kappa = {kappa_p}, n = {n_p:.0e} cm^-2")
print(f"width = {width:.0f} nm, gate distance = {gate:.0f} nm")
print(f"aB* = {bohr:.3f} nm, rs = {rs_p:.3f}, kF = {kf_p:.5f} 1/nm")
print(f"g=2: kinetic {kin_p:.3f}, exchange {ex_p:.3f}, HF {hf_p:.3f} eV nm2")
print(f"g=1: kinetic {kin_1:.3f}, exchange {ex_1:.3f}, HF {hf_1:.3f} eV nm2")
print(f"Cq at g=2, HF = {capacitance(hf_p):.3f} uF/cm2")
print(f"Correlation shift, g=2 (AMGB) = {corr:.3f} eV nm2")
print(f"Thickness shift, first order in width: g=2 {thick_p:.3f}, g=1 {2 * thick_p:.3f} eV nm2")
print(f"Gate-image exchange shift, g=2 = {image_p:.4f} eV nm2")
print(f"Gate geometric term = {geometry:.3f} eV nm2")
print(f"C geometric {1000 * capacitance(geometry):.3f}, "
      f"C total HF {1000 * capacitance(geometry + hf_p):.3f} nF/cm2")
ef_p = hbar2_m * kf_p ** 2 / 2
print(f"Bare EF = {1000 * ef_p:.4f} meV; kT/EF at 0.3 K = {kb * 0.3 / ef_p:.4f}")
print("all assertions hold")
```

Output:

```
Parabolic sign change, g=2: rs = 2.2214
Parabolic sign change, polarized: rs = 3.1416
HF polarization crossing: rs = 2.011
Catalan constant G = 0.915966
Added-electron part of Sigma/(e2 kF/kappa) = -0.45072
beta at Lambda/kF=1000: quadrature 1.24805, formula 1.24780
beta=0 at Lambda/kF: formula 6.798, sharp cutoff 5.809
Lattice coefficient of logarithm = 0.2500
Lambda*a: mesh 1200 4.0726, mesh 600 4.0713
Lambda*a with 0.1 nm Coulomb softening = 2.9157
Gapped slope/(hbar v), first order, not self-consistent: kF=0.05 -0.631, kF=5 1.383
Massless slope/(hbar v), kF=0.05: 2.675
(last two lines: kF in gap/(hbar v), cutoff 200)
GRAPHENE: a = 0.246 nm, v = 8.50e+05 m/s, kappa = 2.45
e2 = 1.43996 eV nm, hbar v = 0.5595 eV nm, alpha = 1.0505
Lambda = 16.555 1/nm; beta=0 density ~ 1.89e+14 cm^-2
n=1e+11 cm^-2: kF=0.0560 1/nm, beta=0.9429, bare=15.679, HF=31.210 eV nm2
n=1e+12 cm^-2: kF=0.1772 1/nm, beta=0.6551, bare=4.958, HF=8.370 eV nm2
n=1e+13 cm^-2: kF=0.5605 1/nm, beta=0.3673, bare=1.568, HF=2.173 eV nm2
At 1e12 cm^-2: HF/bare = 1.6882
Cq: bare 3.231, HF 1.914 uF/cm2
Without sea: dmu/dn = 2.611 eV nm2
Without sea, negative only for alpha > 2.219
Mesh shift in HF dmu/dn = -0.00039 eV nm2
Softening shift in HF dmu/dn = -0.4351 eV nm2
Static sea screening factor = 2.650
Crude screened dmu/dn = 6.246 eV nm2
Rough intervalley exchange = -0.0813 eV nm2
Warping of band energy = +/-0.63 %
Bare EF = 0.0992 eV; kT/EF at 300 K = 0.261
Oxide field for this charge = 0.464 MV/cm
WELL: m = 0.067 me, kappa = 12.9, n = 2e+10 cm^-2
width = 10 nm, gate distance = 100 nm
aB* = 10.189 nm, rs = 3.916, kF = 0.03545 1/nm
g=2: kinetic 3.573, exchange -6.298, HF -2.725 eV nm2
g=1: kinetic 7.146, exchange -8.906, HF -1.760 eV nm2
Cq at g=2, HF = -5.880 uF/cm2
Correlation shift, g=2 (AMGB) = -1.117 eV nm2
Thickness shift, first order in width: g=2 0.725, g=1 1.450 eV nm2
Gate-image exchange shift, g=2 = 0.0318 eV nm2
Gate geometric term = 140.272 eV nm2
C geometric 114.219, C total HF 116.482 nF/cm2
Bare EF = 0.7146 meV; kT/EF at 0.3 K = 0.0362
all assertions hold
```
